# Reciprocal Path Lengths for Ions Slowing Down in a Compound

An ion enters a compound with kinetic energy $E_0$ and is followed until its energy has fallen to a cut-off $E_c>0$. Path lengths for the pure elements are known, and one wants the path length in the compound without a new integration over energy. A convenient recipe adds the reciprocals of the constituent path lengths. This problem asks what error the recipe makes.

**Assumptions.** The ion loses energy continuously, at the rate given by the stopping power $S(E)$, the mean energy loss per unit path. Stopping is additive: an atom of element $i$ contributes the same stopping cross section $\kappa_i(E)$ in the compound as in the pure element. With $n_i$ atoms of element $i$ per unit volume of the compound,

$$S(E)=\sum_i s_i(E),\qquad s_i(E)=n_i\,\kappa_i(E).$$

Each $s_i$ is continuous and positive on $[E_c,E_0]$. "Path length" means distance along the trajectory, not depth below the surface. Energies are in eV or keV and lengths in nm.

## (a) Setting up the estimate

**Question.** Express the path length $R$ in the compound as an integral. Define constituent path lengths for which adding reciprocals is correct when all stopping powers are constant, and relate them to path lengths in the pure solids.

**Solution.** The energy falls along the path as $dE/ds=-S(E)$. Since $S>0$, energy can replace distance as the variable, with $ds=-dE/S$. Hence

$$R=\int_{E_c}^{E_0}\frac{dE}{S(E)} .$$

Let $R_i$ be the path length if only element $i$ were present, at the density it has in the compound:

$$R_i=\int_{E_c}^{E_0}\frac{dE}{s_i(E)} .$$

If every $s_i$ is constant, then $1/R_i=s_i/(E_0-E_c)$. The sum of these reciprocals is $S/(E_0-E_c)=1/R$. This suggests, for general curves, the estimate $R^*$ defined by

$$\frac1{R^*}=\sum_i\frac1{R_i}.$$

In the pure solid the atomic density is $n_i^0$, and the path length is $R_i^0=(1/n_i^0)\int dE/\kappa_i$. In the compound the same integral is divided by $n_i$ instead, so $R_i=(n_i^0/n_i)R_i^0$ and

$$\frac1{R^*}=\sum_i\frac{n_i}{n_i^0}\,\frac1{R_i^0}.$$

The density weights are essential. Suppose the atoms of one pure element are labelled as two constituents, half of them each. The weights are then $1/2$ and $1/2$, and the weighted sum returns the correct $R$. Without weights the sum is $2/R$, which predicts half the true path. Any statement about the sign of the error therefore concerns the weighted sum.

## (b) The sign of the error

**Question.** Introduce the local shares $\varphi_i(E)=s_i(E)/S(E)$ and the constants $p_i=R^*/R_i$. Write $R^*-R$ as a single integral and determine its sign.

**Solution.** Both sets of numbers sum to one: $\sum_i\varphi_i=S/S=1$ at each energy, and $\sum_i p_i=R^*\sum_i1/R_i=1$ by the definition of $R^*$. The shares vary with energy, while the $p_i$ are fixed once $E_0$ and $E_c$ are fixed. Consider the weighted squared distance between them:

$$\sum_i\frac{(p_i-\varphi_i)^2}{s_i}=\sum_i\frac{p_i^2}{s_i}-2\sum_i p_i\frac{\varphi_i}{s_i}+\sum_i\varphi_i\frac{\varphi_i}{s_i}.$$

Because $\varphi_i/s_i=1/S$ for every $i$, the middle term is $-(2/S)\sum_ip_i=-2/S$, and the last is $(1/S)\sum_i\varphi_i=1/S$. Therefore, at each energy,

$$\sum_i\frac{(p_i-\varphi_i)^2}{s_i}=\sum_i\frac{p_i^2}{s_i}-\frac1S. \tag{1}$$

Now integrate from $E_c$ to $E_0$. The constants $p_i^2$ come out of the integrals, and the right side becomes $\sum_ip_i^2R_i-R$. Inserting $p_i=R^*/R_i$ gives

$$\sum_ip_i^2R_i=(R^*)^2\sum_i\frac1{R_i}=\frac{(R^*)^2}{R^*}=R^* .$$

The result is

$$R^*-R=\int_{E_c}^{E_0}\sum_i\frac{[p_i-\varphi_i(E)]^2}{s_i(E)}\,dE\;\ge 0. \tag{2}$$

No term in the integrand can be negative, so $R^*$ never underestimates $R$. Physically, the recipe acts as if each element took a fixed fraction $p_i$ of the energy loss all along the path. The actual fractions follow the stopping curves, and each departure from $p_i$ adds to the error with the same sign.

Equation (2) was tested on 20 sets of two to five curves $s=\exp[a\sin(kE+q)]$ on $0.1\le E\le1$, in arbitrary units, with $a$, $k$ and $q$ drawn at random from $[0.2,1.2]$, $[1,6]$ and $[0,6]$. The path was found by integrating $dE/ds=-S$ along the trajectory. In every set it was shorter than $R^*$, and the difference agreed with (2) to within $10^{-7}R$.

## (c) When the estimate is exact

**Question.** Find all sets of stopping curves for which $R^*=R$.

**Solution.** If $R^*=R$, the integral in (2) vanishes. Its integrand is continuous and non-negative. Were it positive at some energy, it would be positive in a neighbourhood of that energy and the integral would be positive. It is therefore zero throughout $[E_c,E_0]$, so $\varphi_i(E)=p_i$ for every $i$, and

$$\frac{s_i(E)}{s_j(E)}=\frac{\varphi_i(E)}{\varphi_j(E)}=\frac{p_i}{p_j}=\text{constant}.$$

The curves are proportional. Conversely, let $s_i(E)=c_i\,g(E)$ and $G=\int_{E_c}^{E_0}dE/g$. Then $R_i=G/c_i$, so $1/R^*=\sum_ic_i/G$. Also $R=G/\sum_ic_i$, which is the same length. Proportionality is thus both necessary and sufficient.

The curves need not be constant; they need a common shape. Agreement at a single value of $E_0$ already forces that common shape at all energies between $E_c$ and that $E_0$, because errors from different parts of the path cannot cancel.

## (d) The size of the error

**Question.** Express $R^*/R$ through averages of the shares along the path, and find its leading form when the shares vary little.

**Solution.** The average of a quantity $f$ along the true path is

$$\langle f\rangle=\frac1R\int_0^R f\,ds=\frac1R\int_{E_c}^{E_0}\frac{f(E)}{S(E)}\,dE .$$

Since $s_i=\varphi_iS$, we have $R_i=\int dE/(\varphi_iS)=R\,\langle1/\varphi_i\rangle$. Thus $R/R_i=1/\langle1/\varphi_i\rangle$, the harmonic mean of the share, and summing over $i$ gives

$$\frac{R}{R^*}=\sum_i\frac1{\langle1/\varphi_i\rangle}.$$

The arithmetic means sum to one, and a harmonic mean does not exceed the arithmetic mean. This is the inequality of part (b) in another form.

For small variation write $\varphi_i=m_i(1+\eta_i)$ with $m_i=\langle\varphi_i\rangle$, so that $\langle\eta_i\rangle=0$. Expanding $1/(1+\eta_i)=1-\eta_i+\eta_i^2-\dots$ and averaging,

$$\left\langle\frac1{\varphi_i}\right\rangle\approx\frac{1+\langle\eta_i^2\rangle}{m_i},\qquad \frac1{\langle1/\varphi_i\rangle}\approx m_i-m_i\langle\eta_i^2\rangle=m_i-\frac{\mathrm{var}\,\varphi_i}{m_i},$$

because $\mathrm{var}\,\varphi_i=m_i^2\langle\eta_i^2\rangle$. Summing, using $\sum_im_i=1$, and inverting to the same order,

$$\frac{R^*}{R}-1\approx\sum_i\frac{\mathrm{var}\,\varphi_i}{m_i}. \tag{3}$$

The error is of second order in the variation of the shares. With two constituents both variances equal some $v$, and (3) becomes $v/[m_1(1-m_1)]$.

As a test, take $s_1=g(1+\delta\sin5E)$, $s_2=2.5\,g(1+\delta\cos3E)$ and $s_3=0.7\,g$, with $g=1+E^2$, $\delta=0.02$ and $0.1\le E\le1$. The relative excess is $2.826\times10^{-5}$, and (3) gives $2.835\times10^{-5}$.

## (e) Dependence on the initial energy

**Question.** With $E_c$ fixed, can the absolute error decrease when $E_0$ is raised? Can the relative error?

**Solution.** Differentiating $1/R^*=\sum_i1/R_i$ gives $dR^*/(R^*)^2=\sum_idR_i/R_i^2$, or $dR^*=\sum_ip_i^2\,dR_i$. Raising the upper limit of the integrals gives $dR_i/dE_0=1/s_i(E_0)$ and $dR/dE_0=1/S(E_0)$. With (1) evaluated at $E_0$,

$$\frac{d(R^*-R)}{dE_0}=\sum_i\frac{p_i^2}{s_i(E_0)}-\frac1{S(E_0)}=\sum_i\frac{[p_i-\varphi_i(E_0)]^2}{s_i(E_0)}\ge0. \tag{4}$$

Here $p_i$ is the value belonging to that $E_0$. The absolute error cannot decrease. The relative error can: it falls whenever the added error, divided by the added path, is smaller than the ratio $(R^*-R)/R$ already reached.

## (f) A case solvable by hand

**Question.** Let $x=E/E_0$. One constituent has constant stopping, $s_1=1$, and the other has stopping proportional to velocity, $s_2=k\sqrt x$, in suitable units. Find $R$ and $R^*$ for $0<x<1$, and examine small and large $k$.

**Solution.** Although $s_2$ vanishes at $x=0$, all the integrals converge, so the cut-off may be taken to zero and the inequality survives the limit. The constituent paths are $R_1=1$ and $R_2=(1/k)\int_0^1x^{-1/2}dx=2/k$. Thus $1/R^*=1+k/2$, or $R^*=2/(2+k)$. For the true path put $u=\sqrt x$, $dx=2u\,du$:

$$R=\int_0^1\frac{2u\,du}{1+ku}=\frac2k\int_0^1\left(1-\frac1{1+ku}\right)du=\frac2k\left[1-\frac{\ln(1+k)}k\right].$$

At $k=1$ this is $R=2(1-\ln2)=0.6137$, while $R^*=2/3$. The estimate is 8.6 % too long.

For small $k$, $\ln(1+k)=k-k^2/2+k^3/3-\dots$ gives $R\approx1-2k/3$. Since $R^*\approx1-k/2$, the excess is $k/6$, which vanishes with $k$. For large $k$, $R\approx(2/k)(1-\ln k/k)$ and $R^*\approx(2/k)(1-2/k)$. The relative excess is then about $(\ln k-2)/k$, which also tends to zero, but slowly; this form is useful only for $k$ of order 100 or more. The exact excess is 11.5 % at $k=3$, 9.6 % at $k=10$, 2.8 % at $k=100$ and 0.5 % at $k=1000$. In both limits the rule becomes accurate even though the two curves have different shapes. Dominance at $E_0$ alone is not enough, however. At $k=10$ the second constituent supplies 91 % of the stopping at $E_0$, yet the excess is larger than at $k=1$, because the shares still change near the end of the path. With $s_2=kx^{0.9}$ in place of $k\sqrt x$, the excess is still 88 % at $k=1000$.

## (g) Boron in tungsten disilicide

**Question.** Boron ions of 30 keV enter a thick WSi$_2$ film. Using a definite model for the stopping, compare $R^*$ with $R$ for $E_c=50$ eV.

**Solution.** Doping a silicide contact or gate layer is a real use of such an implant. The film density is taken as 9.3 g/cm$^3$, a rough typical value. The crystallographic density is nearer 9.9 g/cm$^3$, which would shorten every length in the film by about 6 %; relative excesses do not depend on the density. With a molar mass of 240.0 g/mol this gives

$$n_{\rm W}=\frac{9.3}{240.0}\times602.2=23.3\ \text{nm}^{-3},\qquad n_{\rm Si}=2n_{\rm W}=46.7\ \text{nm}^{-3}.$$

*Nuclear stopping* is the energy passed to recoiling atoms. The boron ion (atomic number $Z_1$, mass $M_1$) and a target atom ($Z_2$, $M_2$) scatter classically in the Ziegler–Biersack–Littmark universal potential, a screened Coulomb repulsion. At impact parameter $b$ and centre-of-mass angle $\theta$, the transferred energy is

$$T=\frac{4M_1M_2}{(M_1+M_2)^2}\,E\sin^2\frac\theta2,$$

and the nuclear cross section is $\int_0^{b_{\max}}2\pi b\,T\,db$ with $b_{\max}=0.25$ nm. *Electronic stopping* follows the Lindhard–Scharff formula,

$$\kappa_e=8\pi\frac{e^2a_0}{4\pi\varepsilon_0}\,\frac{Z_1^{7/6}Z_2}{(Z_1^{2/3}+Z_2^{2/3})^{3/2}}\,\frac{v}{v_0},$$

where $v$ is the ion velocity, $a_0$ the Bohr radius and $v_0$ the Bohr velocity. The sum of both parts gives:

| $E$ (keV) | $s_{\rm W}$ (eV/nm) | $s_{\rm Si}$ (eV/nm) | W share | nuclear part of $S$ |
|---|---|---|---|---|
| 0.05 | 8.7 | 33.7 | 0.205 | 0.83 |
| 1 | 35.1 | 94.8 | 0.270 | 0.74 |
| 10 | 78.9 | 134.5 | 0.370 | 0.51 |
| 30 | 110.7 | 157.8 | 0.412 | 0.32 |

The tungsten share doubles between 50 eV and 30 keV, so the curves are not proportional. Integration gives $R_{\rm W}=398.97$ nm and $R_{\rm Si}=223.27$ nm. Hence

$$\frac1{R^*}=\frac1{398.97}+\frac1{223.27}=0.0025065+0.0044789=0.0069854\ \text{nm}^{-1},$$

so $R^*=143.2$ nm. Integrating the slowing-down equation gives $R=141.5$ nm. The excess is 1.64 nm, or 1.2 % of $R$, and the integral (2) gives the same 1.64 nm. The variance law (3) gives 1.0 %; the remainder comes from higher orders. The excess is insensitive to $b_{\max}$ above 0.15 nm but depends on the cut-off: it is 1.3 % for $E_c=15$ eV, 1.0 % for 200 eV and 0.6 % for 1 keV.

The same $R^*$ follows from the pure solids. Their paths are 147.26 nm in tungsten and 208.56 nm in silicon, with atomic densities 63.22 and 49.96 nm$^{-3}$. For tungsten, $147.26\times63.22/23.33=399$ nm, as above. Adding the pure-solid reciprocals without weights gives 86 nm, which is 39 % too short.

Equation (4) can be checked at 30 keV. With $p_{\rm W}=0.3588$, both constituents have $|p_i-\varphi_i|=0.0535$, so the slope is

$$0.0535^2\left(\frac1{110.7}+\frac1{157.8}\right)=4.4\times10^{-5}\ \text{nm/eV}=0.044\ \text{nm/keV}.$$

A finite difference of the computed excess also gives 0.044 nm/keV. At 10, 30 and 100 keV the excess is 0.54, 1.64 and 3.23 nm, which grows as (4) requires. Relative to $R$ it is 0.91, 1.16 and 0.91 %: it first rises and then falls.

The two kinds of stopping can be examined separately. In the Lindhard–Scharff formula the energy enters through the factor $v$ alone, so the electronic curves of all elements are proportional. Electronic stopping by itself therefore gives no excess. Nuclear stopping by itself gives 1.4 %, so the nuclear curves of tungsten and silicon differ in shape. These two results do not add up to the excess of the full stopping. The share of an element in $S$ is an average of its nuclear and electronic shares, weighted by the nuclear and electronic parts of $S$, and these weights also change with energy. For boron of the same energy in SiO$_2$, at a rough density of 2.2 g/cm$^3$, the excess is 0.07 %. By (3), the shares of silicon and oxygen must then vary little along the path.

## (h) What the model leaves out

**Question.** Compare the 1.64 nm error of the reciprocal rule with the effects neglected so far. Does the inequality survive in a real film?

**Solution.** The first effect is a failure of additivity. Chemical bonding changes the outer electrons and hence the electronic stopping. If the compound's electronic stopping is 2.3 % lower than the additive value, the path lengthens to 143.2 nm and the excess disappears. A larger reduction makes the rule underestimate: at 10 % the path is 149.0 nm. A 10 % increase gives 134.8 nm. The inequality is thus a theorem about additive stopping, and in this example a modest bonding effect is enough to reverse it. The size of that effect in WSi$_2$ is not calculated here.

The second is the discreteness of collisions. A Monte Carlo calculation followed 4000 ions in an unbounded medium, with the same scattering angles and electronic stopping. The mean path was $139.2\pm0.4$ nm, about 2 nm below the continuous value, and individual paths had a standard deviation of 25 nm. The shift of the mean is comparable with the error of the reciprocal rule, and the spread is much larger.

The third is angular transport. Deflections bend the trajectory, so the mean depth in the same calculation was only $49.9\pm0.6$ nm, about 35 % of the continuous path length, with a standard deviation of 38 nm. About 13 % of the ions recrossed the entry plane; at a real surface, ions that return to it may escape. The reciprocal rule therefore cannot be read as a prediction of doping depth, and inequality (2) says nothing about depths.

The film was also assumed to be thick. A 100 nm layer ends only 1.3 standard deviations beyond the mean depth, so it should not be treated as thick. The electronic stopping is uncertain too: a general formula of this kind can be wrong by tens of percent for a given ion and target. Multiplying it by 1.5 for both elements shortens $R$ to 114 nm, a change of 20 %, but changes the relative excess only from 1.2 % to 1.0 %. A common factor keeps the electronic shares fixed and alters only the weights of the nuclear and electronic parts. Errors that differ between the elements can change the excess more, and in either direction. The factor 1.5 on tungsten alone gives $R=128$ nm and 1.7 %, on silicon alone 124 nm and 0.6 %, and 1.5 on tungsten with 0.7 on silicon gives 2.4 %. Channelling along crystal directions in the grains and fluctuations of the electronic loss were not calculated.

For the path length in this example, the 1.2 % error of the reciprocal rule is thus much smaller than the 20 % change caused by a factor 1.5 in the electronic stopping. Further digits of the main results are in the numerical output below.

## Computed values

```
hand check: R = 0.61371, R* = 0.66667, excess = 8.63 %
small-spread test: excess = 2.8255e-05, variance law = 2.8347e-05
ion B, mass 11.009 u, E0 = 30 keV, Ec = 50 eV
rough densities WSi2, W, Si, SiO2: 9.3, 19.3, 2.33, 2.2 g/cm3
partial densities in WSi2: W 23.33, Si 46.67 atoms/nm3
pure-solid densities: W 63.22, Si 49.96 atoms/nm3
largest impact parameter = 0.25 nm
E =  0.05 keV: s_W = 8.7, s_Si = 33.7 eV/nm, W share = 0.2051, nuclear part = 0.825
E =  1.00 keV: s_W = 35.1, s_Si = 94.8 eV/nm, W share = 0.2702, nuclear part = 0.744
E = 10.00 keV: s_W = 78.9, s_Si = 134.5 eV/nm, W share = 0.3697, nuclear part = 0.508
E = 30.00 keV: s_W = 110.7, s_Si = 157.8 eV/nm, W share = 0.4123, nuclear part = 0.322
constituent paths: R_W = 398.97 nm, R_Si = 223.27 nm
constants p_W = 0.3588, p_Si = 0.6412
true path R = 141.518 nm
reciprocal estimate R* = 143.156 nm
excess R*-R = 1.6381 nm = 1.158 %
excess from the identity = 1.6381 nm
excess from the variance law = 1.021 %
pure-solid paths: W 147.26 nm, Si 208.56 nm
density-weighted reciprocal sum = 143.156 nm
unweighted reciprocal sum = 86.31 nm
slope of excess at E0: difference 0.04388, formula 0.04388 nm/keV
E0 = 10 keV: R = 59.05 nm, excess = 0.5365 nm = 0.909 %
E0 = 30 keV: R = 141.52 nm, excess = 1.6381 nm = 1.158 %
E0 = 100 keV: R = 354.63 nm, excess = 3.2334 nm = 0.912 %
nuclear stopping only: excess = 1.391 %
electronic stopping only: |excess| below 1e-8 %: True
electronic stopping x 1.5: R = 113.65 nm, excess = 0.989 %
SiO2 at E0: R = 179.92 nm, excess = 0.0651 %
electronic reduction that cancels the excess = 2.30 %
R with compound electronic stopping -10 %: 148.97 nm, +10 %: 134.83 nm
Monte Carlo, 4000 ions: mean path = 139.21 +- 0.39 nm, spread = 24.90 nm
Monte Carlo: mean depth (unbounded medium) = 49.89 +- 0.59 nm, spread = 37.52 nm
Monte Carlo: ions that recross the entry plane = 13.0 %
Monte Carlo nuclear loss at 1 keV = 95.6 +- 1.1, quadrature 96.7 eV/nm
```
